# Is a variational configuration-interaction barrier an upper bound?: a program that tests the result

```python
# Result under test: a variational CI barrier can be too high OR too low.
# Its error is d(TS)-d(R), where d = E_CI-E_FCI >= 0 at each geometry.
# Model: M-X + H-Y -> M-Y + H-X, four electrons on sites M, X, H, Y.
# delta: site-energy difference; U: on-site repulsion; t: bond hopping;
# t_gate: hopping on each edge of the four-centre gate. Energies are in eV.
# TS labels the gate, a chosen structure that is not shown to be a saddle
# point; "barrier" means the gate energy minus the reactant energy.
# Full CI (FCI) is exact only within this four-orbital model.
from itertools import combinations
import numpy as np
from scipy.constants import k, e, h, c

STRINGS = list(combinations(range(4), 2))
OCC = np.array([[float(i in s) for i in range(4)] for s in STRINGS])
REACTANT = [(0, 1), (2, 3)]
GATE = [(0, 1), (1, 2), (2, 3), (3, 0)]


def one_body(delta, hopping, bonds):
    matrix = np.diag([delta/2, -delta/2, delta/2, -delta/2])
    for i, j in bonds:
        matrix[i, j] = matrix[j, i] = -hopping
    return matrix


def many_body(matrix, U, bonds, neighbour=0.0):
    """Hamiltonian over 36 site determinants with two electrons per spin."""
    one = np.eye(4)
    pair = np.zeros((6, 6))
    for row, (a, b) in enumerate(STRINGS):
        for col, (p, q) in enumerate(STRINGS):
            pair[row, col] = (matrix[a, p]*one[b, q] + one[a, p]*matrix[b, q]
                              - matrix[a, q]*one[b, p] - one[a, q]*matrix[b, p])
    repulsion = U*(OCC @ OCC.T)
    charge = OCC[:, None, :] + OCC[None, :, :] - 1
    for i, j in bonds:
        repulsion = repulsion + neighbour*charge[:, :, i]*charge[:, :, j]
    return (np.kron(pair, np.eye(6)) + np.kron(np.eye(6), pair)
            + np.diag(repulsion.ravel()))


def hartree_fock(matrix, U):
    """Restricted solution; density is the occupation per spin and site."""
    density = np.full(4, 0.5)
    for _ in range(1000):
        orbitals = np.linalg.eigh(matrix + np.diag(U*density))[1]
        new_density = np.sum(orbitals[:, :2]**2, axis=1)
        change = np.max(np.abs(new_density - density))
        if change < 1e-12:
            break
        density = 0.7*density + 0.3*new_density
    assert change < 1e-10
    return orbitals


def ci_ladder(delta, hopping, U, bonds):
    matrix = one_body(delta, hopping, bonds)
    site_h = many_body(matrix, U, bonds)
    orbitals = hartree_fock(matrix, U)
    minors = np.array([[np.linalg.det(orbitals[np.ix_(s, m)])
                        for m in STRINGS] for s in STRINGS])
    rotation = np.kron(minors, minors)
    assert np.allclose(rotation.T @ rotation, np.eye(36), atol=1e-10)
    orbital_h = rotation.T @ site_h @ rotation
    virtuals = np.array([sum(i >= 2 for i in s) for s in STRINGS])
    excitation = (virtuals[:, None] + virtuals[None, :]).ravel()
    reference = np.flatnonzero(excitation == 0)[0]
    singles = np.flatnonzero(excitation == 1)
    # A stationary reference has no coupling to single excitations.
    assert np.max(np.abs(orbital_h[reference, singles])) < 1e-8
    result = {}
    for name, limit in [("HF", 0), ("CISD", 2), ("CISDT", 3)]:
        keep = np.flatnonzero(excitation <= limit)
        result[name] = np.linalg.eigvalsh(orbital_h[np.ix_(keep, keep)])[0]
    exact_levels = np.linalg.eigvalsh(site_h)
    result["FCI"] = exact_levels[0]
    result["gap"] = exact_levels[1] - exact_levels[0]
    energies = [result[name] for name in ("HF", "CISD", "CISDT", "FCI")]
    assert all(energies[i] >= energies[i+1] - 1e-9 for i in range(3))
    return result


def bond_energy(delta, t, U):
    """Lowest singlet energy of one isolated two-electron bond."""
    coupling = np.sqrt(2)*t
    return np.linalg.eigvalsh([[U-delta, -coupling, 0],
                               [-coupling, 0, -coupling],
                               [0, -coupling, U+delta]])[0]


def gate_energy(delta, t_gate, U):
    """Lowest energy of the symmetry-reduced seven-state gate chain."""
    diagonal = [2*U-2*delta, U-delta, U, U, U, U+delta, 2*U+2*delta]
    hop = -2*np.sqrt(2)*t_gate
    links = [hop, hop, U/np.sqrt(2), U/np.sqrt(2), hop, hop]
    return np.linalg.eigvalsh(np.diag(diagonal) + np.diag(links, 1)
                              + np.diag(links, -1))[0]


U, t = 10.0, 3.0
cases = {"polar": (12.0, 2.0), "loose": (9.0, 1.5)}
data = {}
for name, (delta, t_gate) in cases.items():
    reactant = ci_ladder(delta, t, U, REACTANT)
    gate = ci_ladder(delta, t_gate, U, GATE)
    separate = 2*bond_energy(delta, t, U)
    assert abs(reactant["FCI"] - separate) < 1e-8
    assert abs(gate["FCI"] - gate_energy(delta, t_gate, U)) < 1e-8
    data[name] = (reactant, gate, separate)

# Independent closed form for the size-consistency error of nonpolar bonds,
# valid for U < 8t.
nonpolar = ci_ladder(0.0, t, U, REACTANT)
K, D = U/2, 4*t
size_formula = (D/2 - np.sqrt(D**2/4 + 2*K**2)
                - 2*(D/2 - np.sqrt(D**2/4 + K**2)))
size_direct = nonpolar["CISD"] - nonpolar["FCI"]
assert abs(size_direct - size_formula) < 1e-8


def barrier_error(name, method):
    reactant, gate, _ = data[name]
    return (gate[method]-reactant[method]) - (gate["FCI"]-reactant["FCI"])


polar_r, polar_g, polar_separate = data["polar"]
exact_barrier = polar_g["FCI"] - polar_r["FCI"]
joint_error = barrier_error("polar", "CISD")
fragment_error = polar_g["CISD"] - polar_separate - exact_barrier
assert exact_barrier > 0
assert joint_error < -0.001
assert fragment_error > 0.001
assert barrier_error("loose", "CISD") > 0.001
assert barrier_error("polar", "HF") < 0

# Rough sizes of effects absent from the polar model barrier.
# The neighbour term acts on bonded pairs only. Repulsion between the
# like-charged pairs M...H and X...Y across the ring is left out; it would
# make the shift considerably smaller.
temperature, neighbour = 550.0, 0.5
stretch_cm, barrier_cm = 3000.0, 1000.0
kT = k*temperature/e
delta, t_gate = cases["polar"]
with_neighbour = []
for hopping, bonds in [(t, REACTANT), (t_gate, GATE)]:
    matrix = one_body(delta, hopping, bonds)
    with_neighbour.append(np.linalg.eigvalsh(
        many_body(matrix, U, bonds, neighbour))[0])
neighbour_shift = with_neighbour[1] - with_neighbour[0] - exact_barrier
zero_point = h*c*100*stretch_cm/(2*e)
wigner = 1 + (h*c*100*barrier_cm/(k*temperature))**2/24

print(f"On-site repulsion U: {U:.1f} eV")
print(f"Reactant hopping t: {t:.1f} eV")
print(f"Nonpolar-bond CISD error, direct: {size_direct:.5f} eV")
print(f"Nonpolar-bond CISD error, formula: {size_formula:.5f} eV")
for name, (delta, t_gate) in cases.items():
    reactant, gate, separate = data[name]
    print(f"{name}: delta = {delta:.1f} eV, t_gate = {t_gate:.1f} eV")
    for method in ("HF", "CISD", "CISDT", "FCI"):
        print(f"{name} {method}: E_R = {reactant[method]:.5f} eV, "
              f"E_TS = {gate[method]:.5f} eV, "
              f"barrier = {gate[method]-reactant[method]:.5f} eV")
    for method in ("HF", "CISD", "CISDT"):
        print(f"{name} {method}: d_R = {reactant[method]-reactant['FCI']:.5f} eV, "
              f"d_TS = {gate[method]-gate['FCI']:.5f} eV, "
              f"barrier error = {barrier_error(name, method):+.5f} eV")
    print(f"{name} gate gap to next state: {gate['gap']:.4f} eV")
print(f"Polar reactants, separate-fragment CISD: {polar_separate:.5f} eV")
print(f"Polar CISD barrier, separate fragments: "
      f"{polar_g['CISD']-polar_separate:.5f} eV")
print(f"Polar CISD error, joint reactants: {1000*joint_error:+.2f} meV")
print(f"Polar CISD error, separate fragments: {1000*fragment_error:+.2f} meV")
print(f"Temperature: {temperature:.0f} K; kT = {1000*kT:.2f} meV")
print(f"Rate factor from joint error: {np.exp(-joint_error/kT):.4f} (no unit)")
print(f"Rate factor from fragment error: {np.exp(-fragment_error/kT):.4f} (no unit)")
print(f"Neighbour interaction used for estimate: {neighbour:.2f} eV")
print(f"Polar barrier shift, bonded pairs only (no ring diagonals): {neighbour_shift:+.4f} eV")
print(f"Rough lost-stretch wavenumber: {stretch_cm:.0f} cm^-1")
print(f"Zero-point energy of that stretch: {zero_point:.4f} eV")
print(f"Rough barrier wavenumber: {barrier_cm:.0f} cm^-1")
print(f"Wigner tunnelling factor: {wigner:.3f} (no unit)")
print(f"Equivalent barrier lowering: {1000*kT*np.log(wigner):.2f} meV")
print("checks complete")
```

Output:

```
On-site repulsion U: 10.0 eV
Reactant hopping t: 3.0 eV
Nonpolar-bond CISD error, direct: 0.34688 eV
Nonpolar-bond CISD error, formula: 0.34688 eV
polar: delta = 12.0 eV, t_gate = 2.0 eV
polar HF: E_R = -10.49987 eV, E_TS = -9.30361 eV, barrier = 1.19626 eV
polar CISD: E_R = -11.22636 eV, E_TS = -9.60640 eV, barrier = 1.61996 eV
polar CISDT: E_R = -11.22934 eV, E_TS = -9.61564 eV, barrier = 1.61370 eV
polar FCI: E_R = -11.24340 eV, E_TS = -9.61719 eV, barrier = 1.62622 eV
polar HF: d_R = 0.74353 eV, d_TS = 0.31358 eV, barrier error = -0.42995 eV
polar CISD: d_R = 0.01704 eV, d_TS = 0.01079 eV, barrier error = -0.00625 eV
polar CISDT: d_R = 0.01406 eV, d_TS = 0.00154 eV, barrier error = -0.01252 eV
polar gate gap to next state: 3.0365 eV
loose: delta = 9.0 eV, t_gate = 1.5 eV
loose HF: E_R = -6.90710 eV, E_TS = -3.21425 eV, barrier = 3.69285 eV
loose CISD: E_R = -8.36726 eV, E_TS = -3.88594 eV, barrier = 4.48132 eV
loose CISDT: E_R = -8.37697 eV, E_TS = -3.96425 eV, barrier = 4.41272 eV
loose FCI: E_R = -8.44410 eV, E_TS = -3.98765 eV, barrier = 4.45644 eV
loose HF: d_R = 1.53700 eV, d_TS = 0.77340 eV, barrier error = -0.76360 eV
loose CISD: d_R = 0.07684 eV, d_TS = 0.10172 eV, barrier error = +0.02488 eV
loose CISDT: d_R = 0.06712 eV, d_TS = 0.02340 eV, barrier error = -0.04372 eV
loose gate gap to next state: 0.3198 eV
Polar reactants, separate-fragment CISD: -11.24340 eV
Polar CISD barrier, separate fragments: 1.63701 eV
Polar CISD error, joint reactants: -6.25 meV
Polar CISD error, separate fragments: +10.79 meV
Temperature: 550 K; kT = 47.40 meV
Rate factor from joint error: 1.1410 (no unit)
Rate factor from fragment error: 0.7964 (no unit)
Neighbour interaction used for estimate: 0.50 eV
Polar barrier shift, bonded pairs only (no ring diagonals): -0.6421 eV
Rough lost-stretch wavenumber: 3000 cm^-1
Zero-point energy of that stretch: 0.1860 eV
Rough barrier wavenumber: 1000 cm^-1
Wigner tunnelling factor: 1.285 (no unit)
Equivalent barrier lowering: 11.89 meV
checks complete
```
